# The Rapp-Goto Solubility-Gradient Criterion for Sustained Hot Corrosion: test program

```python
# Result under test: steady dissolution of an oxide scale into a molten salt film.
#   J0 = max(0, sup_x [W(0) - W(x)]/x),  W(x) = sum_i D_i S_i(x)
# x: distance from scale into salt, L: film thickness, S_i: saturation
# concentration of solute i, D_i: its diffusivity, a: activity of Na2O.
# A negative W gradient at x=0 gives sustained attack and outward reprecipitation.
# Scaled units: x/L, S/S_min, D/D_acid; hence flux unit D_acid*S_min/L.
import numpy as np
from scipy.constants import R, physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

FARADAY = physical_constants["Faraday constant"][0]
LN10 = np.log(10.0)

# Illustrative inputs, loosely modelled on NiO under fused sodium sulfate.
# LOGA_MIN and the basicity profile are assumed, not measured; moving one against
# the other by a few tenths changes the flux by a factor of about two.
T = 1200.0              # K
L = 50e-4               # cm
D_acid, D_basic = 6e-6, 3e-6   # cm2/s
x_min_solub = 20e-6     # mole fraction of dissolved Ni at the minimum
salt_density, salt_mass = 2.0, 142.04   # g/cm3, g/mol
V_oxide, V_metal = 11.2, 6.6            # cm3/mol of Ni
k_scale = 5e-12         # cm2/s, growth law dX/dt = k/X
LOGA_MIN = -11.0        # log10 a at the solubility minimum
loga_in, loga_out = -12.0, -10.5
gamma, radius = 1.0, 100e-9             # J/m2, m
conductivity = 2.0      # S/cm
S_min = x_min_solub * salt_density / salt_mass
d_ratio = D_basic / D_acid

# Reaction coefficients from atom balance; rows Ni, Na, S, O
# columns of components: NiO, Na2O, Na2SO4, O2
components = np.array([[1, 0, 0, 0], [0, 2, 2, 0], [0, 0, 1, 0], [1, 1, 4, 2]], float)
solutes = np.array([[1, 0, 1, 4], [1, 1, 0, 2]], float).T   # NiSO4, NaNiO2
nu = np.linalg.solve(components, solutes).T
assert np.allclose(nu, [[1, -1, 1, 0], [1, 0.5, 0, 0.25]])
n_acid, n_basic = -nu[0, 1], nu[1, 1]


def species(loga, logp=0.0):
    """Saturation concentrations of acidic and basic solute, over S_min."""
    y = loga - LOGA_MIN
    acid = n_basic / (n_acid + n_basic) * 10 ** (-n_acid * y)
    basic = n_acid / (n_acid + n_basic) * 10 ** (n_basic * y + nu[1, 3] * logp)
    return acid, basic


def total_S(loga):
    return sum(species(loga))


def weighted_W(loga, logp=0.0):
    acid, basic = species(loga, logp)
    return acid + d_ratio * basic


fine = np.linspace(0.0, 1.0, 200001)


def chord_flux(W, cap=1.0):
    """Largest chord slope and the position where it is reached."""
    chords = (W[0] - cap * W[1:]) / fine[1:]
    j = int(np.argmax(chords))
    return max(0.0, chords[j]), fine[j + 1]


# Positions of the two minima
opt = dict(bounds=(-14, -8), method="bounded", options={"xatol": 1e-9})
found_S = minimize_scalar(total_S, **opt).x
found_W = minimize_scalar(weighted_W, **opt).x
loga_W = LOGA_MIN + np.log10(D_acid / D_basic) / (n_acid + n_basic)
assert abs(found_S - LOGA_MIN) < 1e-5
assert abs(found_W - loga_W) < 1e-5

# Time-dependent transport with free precipitation and redissolution
sigma = np.exp(2 * gamma * V_oxide * 1e-6 / (radius * R * T)) - 1
span = loga_out - loga_in
cases = [
    ("acidic, a rises", lambda x: loga_in + span * x, 0.0),
    ("acidic, a falls", lambda x: -12.0 - 1.0 * x, 0.0),
    ("basic, a falls", lambda x: -9.0 - 1.4 * x, 0.0),
    ("basic, a rises", lambda x: -10.0 + 1.0 * x, 0.0),
    ("hump in W", lambda x: -12.0 - 1.5 * x + 2.5 * x**2, 0.0),
    ("between minima", lambda x: -10.95 + 0.15 * x, 0.0),
    ("supersaturated", lambda x: loga_in + span * x, sigma),
]
N = 80
h = 1.0 / N
x = np.linspace(0, 1, N + 1)
S = np.array([total_S(f(x)) for _, f, _ in cases])
W = np.array([weighted_W(f(x)) for _, f, _ in cases])
cap = np.array([[1 + s] for _, _, s in cases])
mobility = W / S
ceiling = cap * W
M = np.zeros_like(S)     # dissolved plus solid oxide per volume
dt = 0.4 * h * h
steps = int(12.0 / dt)
mark = int(10.0 / dt)
for n in range(steps):
    if n == mark:
        solid_before = np.maximum(M - cap * S, 0.0)
    u = np.minimum(M * mobility, ceiling)
    u[:, 0] = W[:, 0]
    flux = (u[:, :-1] - u[:, 1:]) * N
    M[:, 1:-1] += dt * N * (flux[:, :-1] - flux[:, 1:])
    M[:, -1] += 2 * dt * N * flux[:, -1]
solid_growth = (np.maximum(M - cap * S, 0.0) - solid_before) / ((steps - mark) * dt)
J_sim = 1.5 * flux[:, 0] - 0.5 * flux[:, 1]   # extrapolated to the wall
J_formula, contact = [], []
for i, (name, f, s) in enumerate(cases):
    j, where = chord_flux(weighted_W(f(fine)), 1 + s)
    J_formula.append(j)
    contact.append(where)
    # grid error of second order plus the remaining transient
    assert abs(J_sim[i] - j) < 5e-3 * j + 1e-4 * W[i, 0], (name, J_sim[i], j)
J_formula = np.array(J_formula)
slope_S, slope_W = [], []
for _, f, _ in cases:
    e = 1e-5
    slope_S.append((total_S(f(e)) - total_S(f(0.0))) / e)
    slope_W.append((weighted_W(f(e)) - weighted_W(f(0.0))) / e)
assert J_formula[1] == 0 and J_formula[3] == 0
assert slope_W[4] > 0 and J_sim[4] > 0.1 * W[4, 0]     # local test misses it
assert slope_S[5] > 0 and slope_W[5] < 0 and J_sim[5] > 0.01 * W[5, 0]

# Local gradient and place of reprecipitation in the main case
def partial_fluxes(z):
    acid, basic = species(loga_in + span * z)
    return n_acid * LN10 * span * acid, -n_basic * LN10 * span * d_ratio * basic


J0 = sum(partial_fluxes(0.0))
assert abs(J_sim[0] / J0 - 1) < 5e-3
z_end = (loga_W - loga_in) / span
z_half = brentq(lambda z: sum(partial_fluxes(z)) - 0.5 * J0, 0, z_end)
W_drop = weighted_W(loga_in) - weighted_W(loga_W)
z_mean = W_drop / J0
weights = np.full(N + 1, h)
weights[-1] = h / 2
assert abs(np.sum(weights * x * solid_growth[0]) / W_drop - 1) < 2e-3
assert np.all(solid_growth[0, (x > 0) & (x < z_end - 2 * h)] > 0)
assert np.all(solid_growth[0, x > z_end + 2 * h] == 0)
mids = 0.5 * (x[1:] + x[:-1])
assert abs(np.interp(z_half, mids, flux[0]) / (0.5 * J0) - 1) < 0.01
# Supersaturation leaves a gap without solid next to the scale
gap = contact[6]
assert np.all(solid_growth[6, (x > 0) & (x < gap - 2 * h)] == 0)

# Finite uptake when W rises away from the scale
f2 = cases[1][1]
uptake = quad(lambda z: weighted_W(f2(0)) * total_S(f2(z)) / weighted_W(f2(z)), 0, 1)[0]
stored = M[1].copy()
stored[0] = S[1, 0]
assert abs(np.trapezoid(stored, x) / uptake - 1 if hasattr(np, "trapezoid")
           else np.trapz(stored, x) / uptake - 1) < 2e-3

# Physical units and scale growth against dissolution
unit = D_acid * S_min / L
J = J0 * unit
v = J * V_oxide
X_limit, t_scale = k_scale / v, k_scale / v**2
run = solve_ivp(lambda t, y: [k_scale / y[0] - v, k_scale / y[0]],
                (0, 30 * t_scale), [0.1 * X_limit, 0.0], method="LSODA",
                t_eval=[25 * t_scale, 30 * t_scale], rtol=1e-9, atol=1e-14)
assert run.success and abs(run.y[0, -1] / X_limit - 1) < 1e-5
assert abs((run.y[1, 1] - run.y[1, 0]) / (5 * t_scale) / v - 1) < 1e-5

# Sizes of neglected effects
J_oxygen = chord_flux(weighted_W(loga_in + span * fine, -(1 - fine)))[0]
J_shift = chord_flux(weighted_W(loga_in + 0.3 + span * fine))[0]
acid0, basic0 = species(loga_in)
curvature = (LN10 * span) ** 2 * (n_acid**2 * acid0 + n_basic**2 * d_ratio * basic0)
fill_rate = curvature * D_acid * S_min / L**2 * V_oxide
fraction = fill_rate * t_scale
maxwell = 2 * (1 - fraction) / (2 + fraction)
ja, jb = partial_fluxes(0.0)
oxide_ion = (n_acid * ja - n_basic * jb) * unit
current = 2 * FARADAY * oxide_ion
ohmic = current * L / conductivity

um_h = 1e4 * 3600
print(f"temperature: {T:.0f} K; film thickness: {L*1e4:.0f} um")
print(f"D acidic, basic solute: {D_acid:.1e}, {D_basic:.1e} cm2/s")
print(f"log10 a at scale, at gas: {loga_in:.1f}, {loga_out:.1f}")
print(f"minimum solubility: {x_min_solub*1e6:.0f} mole ppm = {S_min:.3e} mol/cm3")
print(f"salt density, molar mass: {salt_density:.1f} g/cm3, {salt_mass:.2f} g/mol")
print(f"molar volumes NiO, Ni: {V_oxide:.1f}, {V_metal:.1f} cm3/mol")
print(f"scale growth constant k: {k_scale:.1e} cm2/s")
print(f"exponents of a (acidic, basic): {nu[0,1]:.2f}, {nu[1,1]:.2f}")
print(f"exponent of pO2 (basic): {nu[1,3]:.2f}")
print(f"log10 a at minimum of S, of W: {LOGA_MIN:.3f}, {loga_W:.3f}")
print(f"acidic, basic solubility at scale: {acid0*20e-6/20e-6*x_min_solub*1e6:.2f}, "
      f"{basic0*x_min_solub*1e6:.2f} mole ppm")
print(f"total solubility at scale: {total_S(loga_in)*x_min_solub*1e6:.2f} mole ppm")
print(f"W at scale, at its minimum: {weighted_W(loga_in)*D_acid*S_min:.3e}, "
      f"{weighted_W(loga_W)*D_acid*S_min:.3e} mol/(cm s)")
print("case: wall slopes of S and W (scaled); flux simulated, formula (mol/cm2 s)")
for i, (name, _, _) in enumerate(cases):
    print(f"  {name}: {slope_S[i]:+.3f} {slope_W[i]:+.3f}; "
          f"{abs(J_sim[i])*unit:.3e} {J_formula[i]*unit:.3e}")
print(f"dissolution flux J0: {J:.3e} mol/(cm2 s)")
print(f"oxide dissolution rate v: {v:.3e} cm/s = {v*um_h:.2f} um/h")
print(f"metal recession at steady scale: {J*V_metal*um_h:.2f} um/h")
print(f"median, mean redeposition distance: {z_half*L*1e4:.1f}, {z_mean*L*1e4:.1f} um")
print(f"redeposition ends at: {z_end*L*1e4:.1f} um")
print(f"oxide loss with reversed gradient: {uptake*S_min*L*V_oxide*1e7:.2f} nm in total")
print(f"diffusion time L^2/D_acid: {L*L/D_acid:.2f} s")
print(f"limiting scale thickness k/v: {X_limit*1e4:.2f} um")
print(f"scale relaxation time k/v^2: {t_scale/3600:.2f} h")
print(f"surface energy, particle radius: {gamma:.1f} J/m2, {radius*1e9:.0f} nm")
print(f"capillary supersaturation: {100*sigma:.2f} %")
print(f"flux factor with supersaturation: {J_formula[6]/J0:.3f}")
print(f"solid-free gap with supersaturation: {gap*L*1e4:.2f} um")
print(f"flux factor, pO2 at scale 10 times lower: {J_oxygen/J0:.3f}")
print(f"flux factor, log10 a higher by 0.3 throughout: {J_shift/J0:.3f}")
print(f"solid volume fraction near scale after k/v^2: {fraction:.3f}")
print(f"Maxwell diffusivity factor at that fraction: {maxwell:.3f}")
print(f"interface motion v*L/D_acid: {v*L/D_acid:.1e}")
print(f"oxide ions released per Ni dissolved: {oxide_ion/J:.3f}")
print(f"equivalent current to remove them: {current*1e3:.3f} mA/cm2")
print(f"salt conductivity: {conductivity:.1f} S/cm; ohmic drop: {ohmic*1e6:.2f} uV")
print(f"ohmic drop over RT/F: {ohmic*FARADAY/(R*T):.1e}")
print("done: every assertion held")
```

It prints:

```
temperature: 1200 K; film thickness: 50 um
D acidic, basic solute: 6.0e-06, 3.0e-06 cm2/s
log10 a at scale, at gas: -12.0, -10.5
minimum solubility: 20 mole ppm = 2.816e-07 mol/cm3
salt density, molar mass: 2.0 g/cm3, 142.04 g/mol
molar volumes NiO, Ni: 11.2, 6.6 cm3/mol
scale growth constant k: 5.0e-12 cm2/s
exponents of a (acidic, basic): -1.00, 0.50
exponent of pO2 (basic): 0.25
log10 a at minimum of S, of W: -11.000, -10.799
acidic, basic solubility at scale: 66.67, 4.22 mole ppm
total solubility at scale: 70.88 mole ppm
W at scale, at its minimum: 5.810e-12, 1.064e-12 mol/(cm s)
case: wall slopes of S and W (scaled); flux simulated, formula (mol/cm2 s)
  acidic, a rises: -11.149 -11.331; 3.827e-09 3.829e-09
  acidic, a falls: +7.433 +7.554; 9.545e-22 0.000e+00
  basic, a falls: -10.735 -5.362; 1.812e-09 1.812e-09
  basic, a rises: +2.350 +1.137; 2.657e-16 0.000e+00
  hump in W: +11.149 +11.331; 9.507e-10 9.509e-10
  between minima: +0.019 -0.042; 1.407e-11 1.407e-11
  supersaturated: -11.149 -11.331; 3.090e-09 3.092e-09
dissolution flux J0: 3.829e-09 mol/(cm2 s)
oxide dissolution rate v: 4.289e-08 cm/s = 1.54 um/h
metal recession at steady scale: 0.91 um/h
median, mean redeposition distance: 9.6, 12.4 um
redeposition ends at: 40.0 um
oxide loss with reversed gradient: 0.55 nm in total
diffusion time L^2/D_acid: 4.17 s
limiting scale thickness k/v: 1.17 um
scale relaxation time k/v^2: 0.76 h
surface energy, particle radius: 1.0 J/m2, 100 nm
capillary supersaturation: 2.27 %
flux factor with supersaturation: 0.807
solid-free gap with supersaturation: 3.33 um
flux factor, pO2 at scale 10 times lower: 1.004
flux factor, log10 a higher by 0.3 throughout: 0.487
solid volume fraction near scale after k/v^2: 0.082
Maxwell diffusivity factor at that fraction: 0.881
interface motion v*L/D_acid: 3.6e-05
oxide ions released per Ni dissolved: 1.024
equivalent current to remove them: 0.757 mA/cm2
salt conductivity: 2.0 S/cm; ohmic drop: 1.89 uV
ohmic drop over RT/F: 1.8e-05
done: every assertion held
```
